Massless Dirac Hamiltonian and velocity at the K points of a honeycomb lattice of polariton micropillars

1. STATEMENT

Consider a honeycomb lattice of identical pillars with nearest-neighbour spacing d, lattice constant a = √3 d, and one mode per pillar. Let neighbouring modes be coupled by the amplitude −t with t > 0. Two inequivalent wave vectors, K (ξ = +1) and K' (ξ = −1), are points where the two bands touch. For a wave vector K_ξ + q, and to first order in q, the Hamiltonian measured from the mode energy E₀ is

H_ξ(q) = ħv (ξ q_x σ_x + q_y σ_y).

Its energies and its velocity are

E = ±ħv|q|,  v = 3td/(2ħ) = √3 ta/(2ħ).

The Pauli matrices act on the amplitudes on the two sublattices, A first and B second. The speed v is called the Fermi velocity when electrons fill the lower band up to the touching point. Here it denotes the slope of the cone divided by ħ, and no filling of states is assumed.

For |q|d > 0, the energy distance of either band from E₀ differs from ħv|q| by at most the fraction |q|d/2 of ħv|q|.

2. PREMISES AND CONVENTIONS

P1. Each pillar carries one mode of energy E₀ and one fixed polarisation. The modes on different pillars are orthonormal.

P2. Each mode couples to its three nearest neighbours with the same real amplitude −t. All other couplings are zero.

P3. Gain, loss and interactions between polaritons are left out, so the Hamiltonian is linear and Hermitian.

P4. The lattice has N cells and periodic boundary conditions. The function f(k) found below is defined for every real k and is expanded as a function of a continuous variable.

A single-orbital model of monolayer graphene with orthonormal orbitals and nearest-neighbour coupling −t satisfies the same premises, with atoms in place of pillars and electrons of one spin in place of polaritons. The derivation then holds for it unchanged.

The axes are fixed by the three vectors that lead from an A pillar to its B neighbours:

δ₁ = d(0, 1)
δ₂ = d(√3/2, −1/2)
δ₃ = d(−√3/2, −1/2)

The A pillars form a triangular lattice with primitive vectors

a₁ = δ₂ − δ₃ = a(1, 0)
a₂ = δ₁ − δ₃ = a(1/2, √3/2)

Both have length a = √3 d. In these axes the two special points are represented by

K_ξ = ξ (4π/(3√3 d), 0) = ξ (4π/(3a), 0).

3. PROOF

Step 1. Reduction to a two-by-two matrix

Let R run over the A positions and S over the B positions. By P1 and P2 the Hamiltonian is

H = E₀ Σ_R |A,R⟩⟨A,R| + E₀ Σ_S |B,S⟩⟨B,S| − t Σ_R Σ_j ( |A,R⟩⟨B,R+δ_j| + |B,R+δ_j⟩⟨A,R| ).

Define Bloch states whose phases are taken at the actual pillar positions:

|k,A⟩ = N^(−1/2) Σ_R exp(ik·R) |A,R⟩
|k,B⟩ = N^(−1/2) Σ_S exp(ik·S) |B,S⟩

Let H act on the second state. Each B pillar at S passes amplitude to the A pillars at R = S − δ_j, so exp(ik·S) = exp(ik·R) exp(ik·δ_j). Collecting the terms with the same R gives

H|k,B⟩ = E₀|k,B⟩ − t f(k)|k,A⟩,  f(k) = Σ_j exp(ik·δ_j).

The same step for the first state, with R = S − δ_j, gives

H|k,A⟩ = E₀|k,A⟩ − t f(k)*|k,B⟩.

The two states with a given k are therefore mapped into their own span. With the energy zero moved to E₀, the Hamiltonian in this span has zero diagonal elements and the off-diagonal elements

H_AB = −t f(k),  H_BA = −t f(k)*.

Its square is t²|f(k)|² times the unit matrix and its trace is zero. The energies are therefore

E = ±t|f(k)|.

Inserting the three vectors and combining the terms of δ₂ and δ₃ gives

f(k) = exp(ik_y d) + 2 exp(−ik_y d/2) cos(√3 k_x d/2).

Step 2. The points where the bands touch

The bands touch where f(k) = 0. Take out the first phase factor:

f(k) = exp(ik·δ₁) (1 + u + w),
u = exp(ik·(δ₂ − δ₁)),  w = exp(ik·(δ₃ − δ₁)).

The condition is 1 + u + w = 0 with |u| = |w| = 1. Its imaginary part gives Im w = −Im u. Since the moduli are equal, the real parts then have equal squares. They also add up to −1, so they cannot be opposite, and both equal −1/2. Hence

u = exp(2πiξ/3),  w = exp(−2πiξ/3),  ξ = +1 or −1.

The vectors in the exponents are δ₂ − δ₁ = a₁ − a₂ and δ₃ − δ₁ = −a₂. They generate the same lattice as a₁ and a₂, so the pair (u, w) fixes k up to a reciprocal lattice vector. There are thus exactly two inequivalent touching points.

The vectors K_ξ represent them. Their phases on the three bonds are

K_ξ·δ₁ = 0,  K_ξ·δ₂ = 2πξ/3,  K_ξ·δ₃ = −2πξ/3,

which reproduce the required u and w. Direct insertion confirms the zero: f(K_ξ) = 1 + 2 cos(2π/3) = 1 − 1 = 0.

Step 3. Expansion to first order

Set k = K_ξ + q and expand each factor exp(iq·δ_j) to first order. The constant term is f(K_ξ) = 0, and there remains

f(K_ξ + q) ≈ i Σ_j exp(iK_ξ·δ_j) (q·δ_j).

With the phases of Step 2, the sum is

d [ q_y + exp(2πiξ/3)(√3 q_x/2 − q_y/2) + exp(−2πiξ/3)(−√3 q_x/2 − q_y/2) ].

Collect the two components of q separately.

The coefficient of q_y is d[1 − cos(2π/3)] = 3d/2.

The coefficient of q_x is d(√3/2) · 2i sin(2πξ/3) = d(√3/2) · iξ√3 = 3iξd/2.

Multiplication by the prefactor i gives

f(K_ξ + q) ≈ (3d/2)(−ξq_x + iq_y) = −(3d/2)(ξq_x − iq_y).

The minus sign cancels the one in H_AB = −t f, so

H_AB ≈ (3td/2)(ξq_x − iq_y),  H_BA ≈ (3td/2)(ξq_x + iq_y).

The upper right element of σ_x is 1 and that of σ_y is −i. The two elements therefore form the matrix

H_ξ(q) = (3td/2)(ξq_x σ_x + q_y σ_y).

Setting ħv = 3td/2 gives the stated Hamiltonian. With d = a/√3 the same quantity reads ħv = √3 ta/2.

Step 4. Energies, states and velocity

Since σ_x² = σ_y² = 1, σ_xσ_y + σ_yσ_x = 0 and ξ² = 1,

H_ξ(q)² = (ħv)²(q_x² + q_y²).

The trace of H_ξ is zero, so its eigenvalues are +ħv|q| and −ħv|q|. The bands form a double cone at each of the two points.

For q ≠ 0, define the angle θ_ξ by ξq_x + iq_y = |q| exp(iθ_ξ). The normalised eigenstates are the columns

(1, ±exp(iθ_ξ))/√2.

To verify this, apply the first row of H_ξ to the column. It gives ħv|q| exp(−iθ_ξ) · (±exp(iθ_ξ))/√2 = ±ħv|q|/√2, which is the eigenvalue times the first component. The second row gives ħv|q| exp(iθ_ξ)/√2, which is the eigenvalue times the second component. Both sublattices carry weight 1/2, and the direction of q sets their relative phase.

The group velocity for q ≠ 0 is

(1/ħ) ∇_q(±ħv|q|) = ±v q/|q|.

Its magnitude is v for every direction and every length of q within the first-order Hamiltonian.

Step 5. Bound on the neglected terms

For real x, Taylor's theorem gives |exp(ix) − 1 − ix| ≤ x²/2. The remainder r of the expansion in Step 3 therefore satisfies

|r| ≤ (1/2) Σ_j (q·δ_j)².

The sum of squares is

d²[ q_y² + (√3q_x/2 − q_y/2)² + (√3q_x/2 + q_y/2)² ] = (3/2)|q|²d²,

so |r| ≤ (3/4)|q|²d². By the triangle inequality, |f| differs from its first-order magnitude (3/2)|q|d by at most |r|. Division of the two expressions gives the relative bound |q|d/2 of the statement. ∎

4. CONSEQUENCES

C1. Why the Hamiltonian is called massless

Let the mode energies be E₀ + Δ on the A pillars and E₀ − Δ on the B pillars, with all other premises kept. This adds Δσ_z to H_ξ. Since σ_z anticommutes with σ_x and σ_y, the square of the new Hamiltonian is (ħv|q|)² + Δ², and

E = ±√((ħv|q|)² + Δ²).

This has the form E² = (pv)² + (mv²)² with p = ħ|q| and m = |Δ|/v². The bands are then separated by 2|Δ| at q = 0. Identical pillars have Δ = 0, hence m = 0 and no gap.

C2. Relation between the two points

Since f(−k) = f(k)*, the Bloch matrix at −k is the complex conjugate of the matrix at k. The point −K is K', so

H₋(q) = H₊(−q)*.

Complex conjugation leaves σ_x unchanged and reverses σ_y. The right side is therefore ħv(−q_xσ_x + q_yσ_y), in agreement with the general formula for ξ = −1.

C3. Choice of the sublattice phase

Multiplying |k,B⟩ by a constant phase exp(iα) multiplies H_AB by exp(iα) and H_BA by exp(−iα). This is a unitary change of basis, so the energies and v stay the same while the Pauli matrices appear rotated about the z axis.

Such a phase arises when each B mode is given the Bloch phase of the A pillar in its own cell. If the cell joins A and B along δ_j, then H_AB acquires the factor exp(−ik·δ_j). Because H_AB is already of first order in q, this factor may be evaluated at q = 0, which gives α = −K_ξ·δ_j. The choice j = 1 gives α = 0 and leaves the stated form unchanged. The choice j = 2 gives α = −2πξ/3.

5. NUMERICAL ILLUSTRATION

Take a model honeycomb lattice of coupled GaAs polariton micropillars with centre-to-centre spacing d = 2400 nm and an assumed coupling t = 0.25 meV.

The lattice constant is a = √3 d = 4157 nm, and the touching points lie at |K_ξ| = 4π/(3a) = 1.01 × 10⁴ cm⁻¹ from the zone centre.

The velocity follows from the spacing and the coupling:

v = 3td/(2ħ) = 1.37 × 10⁶ m/s.

Now choose a wave vector displaced from K along +x by |q|d = 0.2, which means |q| = 833 cm⁻¹. The Dirac Hamiltonian places the two bands at

E − E₀ = ±ħv|q| = ±0.0750 meV,

so they are 0.150 meV apart.

The full expression ±t|f(K + q)| gives ±0.0709 meV at the same wave vector. The difference is 5.5 percent of ħv|q|, which lies within the bound |q|d/2 of 10 percent. For this model lattice the velocity at both K and K' is 1.37 × 10⁶ m/s.